# Where the Light Mass of a Strain-Split Heavy-Hole Band Fails

## Definitions and conventions

Consider the valence-band top of a zinc-blende film grown on a (001) surface, with \(z\) the growth direction. Energies \(E\) are electron energies, so holes collect at the highest \(E\). Write
\[
A=\frac{\hbar^2}{2m_0}=0.0381\ \text{eV nm}^2,
\]
with \(m_0\) the free-electron mass. The hole mass is the momentum mass \(m=-\hbar^2k/(dE/dk)\), or
\[
\frac{m_0}{m}=-\frac{1}{2Ak}\frac{dE}{dk}.
\]
It measures velocity at given wavevector. The curvature mass, from \(d^2E/dk^2\), agrees with it at \(k=0\) but not elsewhere.

The valence states are built from p-like orbitals \(X,Y,Z\) and spin. To second order in \(\mathbf k\), with Luttinger parameters \(\gamma_1,\gamma_2,\gamma_3\), the orbital matrix is
\[
H_{ii}=-A[(\gamma_1-2\gamma_2)k^2+6\gamma_2k_i^2],\qquad
H_{ij}=-6A\gamma_3k_ik_j\quad(i\ne j).
\]
Terms linear in \(k\), which inversion asymmetry permits, are left out, as is alloy disorder. At first, \(k_z=0\) and the spin-orbit splitting is taken as very large, so that only the four states with \(J=3/2\) are kept.

The question is how far from \(k=0\) the light in-plane mass of the upper band may be used. Compressive strain gives this band \(m_0/m=\gamma_1+\gamma_2\) at its edge. I call the light mass failed when \(m_0/m\) has dropped to \(\gamma_1\), so that the whole gain \(\gamma_2\) is lost. A stricter user may prefer a 10 percent criterion, and both are evaluated.

## The strain splitting

Let the in-plane strain be \(\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon\). The free surface carries no normal stress, so \(C_{11}\varepsilon_{zz}+2C_{12}\varepsilon=0\), and \(\varepsilon_{zz}=-2c\varepsilon\) with \(c=C_{12}/C_{11}\).

A common shift of all valence states does not matter here. The remaining strain energy of orbital \(i\) is \(3b(\varepsilon_{ii}-\tfrac13\mathrm{tr}\,\varepsilon)\), where \(b\) is the shear deformation potential. Since \(\mathrm{tr}\,\varepsilon=2\varepsilon(1-c)\),
\[
\varepsilon_{xx}-\tfrac13\mathrm{tr}\,\varepsilon=\tfrac13\varepsilon(1+2c).
\]
Thus \(X\) and \(Y\) shift by \(\delta=b\varepsilon(1+2c)\). The three shifts sum to zero, so \(Z\) shifts by \(-2\delta\).

Let \(|{\pm1}\rangle=\mp(X\pm iY)/\sqrt2\) and \(|0\rangle=Z\). The heavy state with \(J_z=3/2\) and the light state with \(J_z=-1/2\) are
\[
u_H=|1\rangle{\uparrow},\qquad
u_L=\sqrt{\tfrac13}\,|{-1}\rangle{\uparrow}+\sqrt{\tfrac23}\,|0\rangle{\downarrow}.
\]
Their strain energies are \(\delta\) and \(\tfrac13\delta-\tfrac43\delta=-\delta\). The splitting is therefore
\[
\Delta=2\delta=2b\varepsilon(1+2c).
\]
With \(b<0\), compression (\(\varepsilon<0\)) gives \(\Delta>0\) and puts the heavy holes on top. Tension reverses the order, and the results below do not apply to it.

## The two bands and their coupling

Take \(\mathbf k\) along [100]. Then \(H_{xx}=-A(\gamma_1+4\gamma_2)k^2\) and \(H_{yy}=H_{zz}=-A(\gamma_1-2\gamma_2)k^2\). In \(|{\pm1}\rangle\) the diagonal energy is the mean of \(H_{xx}\) and \(H_{yy}\), namely \(-A(\gamma_1+\gamma_2)k^2\). The light state takes one third of this and two thirds of \(H_{zz}\):
\[
-\tfrac13A(\gamma_1+\gamma_2)k^2-\tfrac23A(\gamma_1-2\gamma_2)k^2=-A(\gamma_1-\gamma_2)k^2 .
\]
Adding strain gives the uncoupled bands
\[
E_H=\frac{\Delta}{2}-A(\gamma_1+\gamma_2)k^2,\qquad
E_L=-\frac{\Delta}{2}-A(\gamma_1-\gamma_2)k^2 .
\]
The upper band is lighter in the plane, falls faster, and would meet the lower one where \(\Delta=2A\gamma_2k^2\):
\[
k_c=\sqrt{\frac{\Delta}{2A\gamma_2}} .
\]
For \(\Delta=60\) meV and \(\gamma_2=2\), \(k_c^2=0.060/(4\times0.0381)=0.394\ \text{nm}^{-2}\), so \(k_c=0.63\ \text{nm}^{-1}\).

The coupling follows from
\[
\langle1|H|{-1}\rangle=-\tfrac12(H_{xx}-H_{yy})=3A\gamma_2k^2 .
\]
The factor \(\sqrt{1/3}\) in \(u_L\) turns this into
\[
R=\langle u_H|H|u_L\rangle=\sqrt3\,A\gamma_2k^2 .
\]
All other couplings vanish: they need either a spin flip, which the orbital matrix cannot supply, or \(H_{xz}\) and \(H_{yz}\), which are zero at \(k_z=0\). The four states form two such pairs, related by time reversal, with equal energies.

At \(k_c\), \(A\gamma_2k_c^2=\Delta/2\), so \(R=\sqrt3\Delta/2\). The levels there are \(2R=\sqrt3\Delta=104\) meV apart, more than at \(k=0\). There is no crossing, and \(k_c\) is a scale rather than the place where the light mass ends.

## Leading order and first correction

At small \(k\), second-order perturbation theory pushes the upper level up by \(R^2\) over the level distance. That distance is \(\Delta\) to leading order, hence
\[
E\simeq\frac{\Delta}{2}-A(\gamma_1+\gamma_2)k^2+\frac{3A^2\gamma_2^2k^4}{\Delta}.
\]
The quadratic term is the light mass and the quartic term is its first correction. Differentiating and dividing by \(-2Ak\),
\[
\frac{m_0}{m}\simeq\gamma_1+\gamma_2-\frac{6A\gamma_2^2k^2}{\Delta}.
\]
Define \(x=(k/k_c)^2\), so that \(A\gamma_2k^2=x\Delta/2\). Then
\[
\frac{m_0}{m}\simeq\gamma_1+\gamma_2(1-3x).
\]
The gain vanishes at \(x=1/3\), or \(k=k_c/\sqrt3=0.36\ \text{nm}^{-1}\). The first correction alone thus moves the estimate well inside the apparent crossing. But it has been pushed to where it equals the term \(\gamma_2\) that it corrects, so the next term must be examined.

## The full four-band result

The pair of levels has mean energy \(-A\gamma_1k^2\), half-difference \(\Delta/2-A\gamma_2k^2=(1-x)\Delta/2\), and coupling \(R=\sqrt3x\Delta/2\). The upper eigenvalue is
\[
E=-A\gamma_1k^2+\frac{\Delta}{2}s,\qquad
s=\sqrt{(1-x)^2+3x^2}=\sqrt{1-2x+4x^2}.
\]
Because \(dx/dk=2k/k_c^2\) and \(\Delta/(2k_c^2)=A\gamma_2\),
\[
\frac{dE}{dk}=-2Ak\left(\gamma_1-\gamma_2\frac{ds}{dx}\right),\qquad
\frac{ds}{dx}=\frac{4x-1}{s}.
\]
The mass is therefore
\[
\frac{m_0}{m}=\gamma_1+\gamma_2g,\qquad g=\frac{1-4x}{s}.
\]
The gain vanishes at \(x=1/4\), which gives
\[
k_{\rm fail}=\frac{k_c}{2}=\frac12\sqrt{\frac{\Delta}{2A\gamma_2}}=0.31\ \text{nm}^{-1}.
\]
Within this model \(\gamma_1\) drops out, because it enters both bands equally. The failure wavevector grows as \(\sqrt\Delta\): doubling it takes four times the strain.

To judge the perturbative estimate, expand
\[
\frac1s=1+x-\frac{x^2}{2}+\dots,\qquad
g=1-3x-\frac92x^2+\dots
\]
The second correction is \(3x/2\) times the first. At \(x=1/3\) that ratio is one half, and it has the same sign. This is why first order places the failure too far out, by 15 percent relative to \(k_c/2\).

Other thresholds need \(x\) for a given \(g\). Put \(u=1-4x\). Then \(u^2+3=4-8x+16x^2=4s^2\), so \(g=2u/\sqrt{u^2+3}\). Squaring gives \(g^2(u^2+3)=4u^2\), hence \(u^2=3g^2/(4-g^2)\). For \(0\le g\le1\), \(u\) is not negative, and
\[
x=\frac14\left[1-\sqrt{\frac{3g^2}{4-g^2}}\right].
\]
Half the gain is lost at \(g=1/2\), where \(x=0.138\) and \(k=0.23\ \text{nm}^{-1}\). For \(\gamma_1=7\), a 10 percent drop of \(m_0/m\) from 9 to 8.1 means \(g=0.55\), and \(k=0.22\ \text{nm}^{-1}\). This threshold does depend on \(\gamma_1\).

## Why a small admixture is enough

In the basis \((u_H,u_L)\), apart from the mean energy, the matrix is \((\Delta/2)[(1-x)\sigma_z+\sqrt3x\sigma_x]\), with Pauli matrices \(\sigma\). In its upper state
\[
\langle\sigma_z\rangle=\frac{1-x}{s}=1-2w,\qquad
\langle\sigma_x\rangle=\frac{\sqrt3x}{s}=2\sqrt{w(1-w)},
\]
where \(w\) is the light-hole share. The expression for \(g\) splits accordingly:
\[
g=\frac{1-x}{s}-\frac{3x}{s}=(1-2w)-2\sqrt3\sqrt{w(1-w)} .
\]
The first part counts populations and changes linearly with \(w\). The second is an interference term and grows as \(\sqrt w\) at small \(w\). At \(k_c/2\) the share is 6.7 percent; the population part is still 0.87, but the interference part is \(-0.87\). The state is mostly heavy-hole in character, yet its light-mass gain is gone. At \(k_c\) the share is 50 percent.

## The opposite limit, and a flat stretch

For \(x\gg1\), write \(s^2=(2x-\tfrac12)^2+\tfrac34\). Taking the root,
\[
s=2x-\frac12+\frac{3}{16x}+\dots
\]
Since \(\Delta x=2A\gamma_2k^2\),
\[
E\simeq-A(\gamma_1-2\gamma_2)k^2-\frac{\Delta}{4}+\frac{3\Delta}{32x}.
\]
The leading term is the heavy-hole band of the unstrained crystal along [100]. Strain survives as a constant shift, with a correction that dies out as \(1/k^2\). The mass runs from \(m_0/(\gamma_1+\gamma_2)\) at small \(k\) to \(m_0/(\gamma_1-2\gamma_2)\) at large \(k\). For \(\gamma_1=7\) and \(\gamma_2=2\) these are \(0.11m_0\) and \(0.33m_0\), with \(0.14m_0\) at \(k_c/2\) and \(0.28m_0\) at \(k_c\).

The curvature mass behaves less smoothly. By definition
\[
\frac{m_0}{m_{\rm curv}}=-\frac1{2A}\frac{d^2E}{dk^2}
=\frac{d}{dk}\left(k\frac{m_0}{m}\right)
=\gamma_1+\gamma_2\left(g+2x\frac{dg}{dx}\right),
\]
because \(k\,d/dk=2x\,d/dx\). Differentiating \(g=(1-4x)/s\),
\[
\frac{dg}{dx}=-\frac{4s^2-(4x-1)^2}{s^3}=-\frac{3}{s^3}.
\]
A further derivative of the bracket gives \(3g'+2xg''=9(4x^2-1)/s^5\). It is negative below \(x=1/2\) and positive above, so the minimum lies at \(x=1/2\). There \(s=1\), \(g=-1\) and \(2xg'=-3\), and the minimum is \(\gamma_1-4\gamma_2\).

In the example this is \(7-8=-1\), at \(k=0.44\ \text{nm}^{-1}\). Around that point the hole velocity falls as \(k\) rises. The sign rests on a small difference of two rough parameters, and including the split-off band, with a spin-orbit splitting of 0.34 eV, raises the minimum to about \(-0.2\). With a somewhat larger \(\gamma_2\), as indium brings, the six-band minimum is deeper: about \(-0.9\) for \(\gamma_1=7.3\), \(\gamma_2=2.3\) and \(-1.5\) for \(\gamma_1=8.5\), \(\gamma_2=2.8\). The velocity along [100] is thus nearly flat or gently falling there, and the depth of the dip depends on the parameters.

## A worked case: strained InGaAs on GaAs

Rough, rounded values for a compressed InGaAs layer on GaAs are \(\gamma_1=7\), \(\gamma_2=2\), \(\gamma_3=3\), \(b=-1.8\) eV and \(C_{12}/C_{11}=0.46\). A 60 meV splitting then needs
\[
|\varepsilon|=\frac{0.060}{2\times1.8\times1.92}=0.0087,
\]
or 0.87 percent compression. This strain corresponds to roughly 12 percent indium, while the Luttinger values above are close to those of GaAs. The alloy has a larger \(\gamma_2\): for \(\gamma_2=2.3\) to 2.8 the four-band failure point \(k_c/2\) moves from 0.31 to between 0.29 and \(0.27\ \text{nm}^{-1}\).

The hole energy, measured down from the band top, is
\[
T=\frac{\Delta}{2}\left(\frac{\gamma_1}{\gamma_2}x+1-s\right).
\]
At \(x=1/4\), \(s=\sqrt3/2\) and \(T=30(0.875+0.134)=30\) meV. The light-mass parabola gives 34 meV. The energy is thus overestimated by about 11 percent where the mass is already wrong by 29 percent relative to its edge value: a derivative feels the quartic term sooner. At \(k_c\) the comparison is 83 meV against 135 meV.

If one doubly degenerate subband is filled to a circle of radius \(k\), the density is \(p=2\pi k^2/(2\pi)^2=k^2/(2\pi)\). At \(k_c/2\) this is \(1.6\times10^{12}\ \text{cm}^{-2}\). In the four-band [100] model, the light mass at the Fermi level has lost its gain at this density.

At 300 K the thermal energy is 26 meV, close to the 30 meV just found. Treat the \(k_z=0\) states as a two-dimensional gas with the [100] dispersion in all directions and a dilute, Boltzmann population. Then 43 percent of the upper-band holes lie beyond \(k_c/2\), and 9 percent of all holes are in the lower band. A single light mass is a poor description of such a gas at room temperature.

## What the model leaves out

**Direction.** For a general in-plane angle \(\varphi\) from [100], \(H_{xy}\) joins the coupling, and \(R\) becomes \(\sqrt3A\gamma_2k^2\rho\) in magnitude, with
\[
\rho^2=\cos^22\varphi+(\gamma_3/\gamma_2)^2\sin^22\varphi .
\]
Now \(s^2=(1-x)^2+3\rho^2x^2\), and \(ds/dx=0\) gives \(x=1/(1+3\rho^2)\). Along [110], \(\rho=1.5\), and the failure point moves in to \(0.23\ \text{nm}^{-1}\).

**Split-off band.** Let the spin-orbit splitting be \(\Delta_{so}\), and return to [100]. The state \(u_H\) couples to the full state \(|{-1}\rangle{\uparrow}\) with strength \(3A\gamma_2k^2\). Spin-orbit coupling mixes that state with \(|0\rangle{\downarrow}\). With \(a=\Delta_{so}/3\), the energy of \(u_H\) minus the \(k=0\) matrix of this pair is
\[
W=\begin{pmatrix}2a&-\sqrt2a\\-\sqrt2a&a+3\delta\end{pmatrix},\qquad \det W=6a\delta .
\]
The second-order shift is \(9A^2\gamma_2^2k^4(W^{-1})_{11}\). Using \(\delta=\Delta/2\),
\[
(W^{-1})_{11}=\frac{a+3\delta}{6a\delta}=\frac{1}{3\Delta}+\frac{3}{2\Delta_{so}} .
\]
The first correction is thus multiplied by \(F=1+9\Delta/(2\Delta_{so})\), where \(\Delta\) still means \(2\delta\). For \(\Delta_{so}=0.34\) eV, \(F=1.79\), which is not a small change. First order then places the failure at \(k_c/\sqrt{3F}=0.27\ \text{nm}^{-1}\); diagonalizing all six bands gives \(0.26\ \text{nm}^{-1}\). At the same strain the heavy-light splitting itself drops from 60 to 54 meV, because the split-off band repels the light-hole level.

**Finite thickness.** In a layer of thickness \(L\) with hard walls, \(k_z\) is not zero. At \(k=0\) the heavy and light levels have \(z\)-dispersions \(-A(\gamma_1\mp2\gamma_2)k_z^2\), so the lowest pair is split by \(\Delta+4A\gamma_2(\pi/L)^2\). This is 90 meV for 10 nm. One might expect the light mass to last longer, but \(H_{xz}\) now couples \(u_H\) to the light state with \(J_z=1/2\), with strength \(2\sqrt3A\gamma_3kk_z\). This is linear in \(k\) and lowers the band-edge value itself:
\[
\frac{m_0}{m}=\gamma_1+\gamma_2-12A\gamma_3^2\sum_{n}\frac{|\langle n|k_z|1\rangle|^2}{G_n},
\]
where \(G_n\) is the distance from the first heavy level to the \(n\)th light level. For \(n=2\) the matrix element has magnitude \(8/(3L)\), and \(G_2=\Delta+A[4(\gamma_1+2\gamma_2)-(\gamma_1-2\gamma_2)](\pi/L)^2=0.214\) eV at 10 nm. This term removes 1.4 from the value 9.

Diagonalizing the four-band hard-wall model along [100] gives an edge value of 7.55 and failure at \(0.18\ \text{nm}^{-1}\). For 20 nm the numbers are 8.2 and \(0.22\ \text{nm}^{-1}\). The threshold \(m_0/m=\gamma_1\) is held fixed, so a thin layer starts with less gain to lose. A thicker layer recovers the edge value much sooner than the failure point: at 50 nm the numbers are 8.8 and \(0.23\ \text{nm}^{-1}\). In the bulk four-band model with these parameters, \(k_z=0\) stops being the highest state at given in-plane \(k\) beyond about \(0.20\ \text{nm}^{-1}\), so the result \(k_c/2\) describes the \(k_z=0\) section rather than the top subband of a thick layer. Hard walls overstate the confinement energy of a real layer, but they do not give a cautious limit for the mass: they also push the light levels too far down, which weakens the mixing. Take unstrained barriers, in which the heavy and light edges coincide, 50 to 150 meV below the heavy-hole edge of the layer. With the same Luttinger parameters on both sides, the four-band model then gives an edge value of only about 7.0 to 7.2 at 10 nm. Nearly the whole gain is then gone already at \(k=0\).

**Conduction band.** The hole energy at \(k_c/2\) is only 2.5 percent of a rough 1.2 eV gap, but the light mass owes much to the conduction band, so this ratio alone settles little. The band can be added explicitly to the [100] model with very large spin-orbit splitting. With a rough Kane energy of 25 eV, which measures its coupling to the valence states, and the other parameters adjusted to keep the edge mass, the quartic term grows by about 40 percent. The failure point moves from 0.31 to \(0.30\ \text{nm}^{-1}\), a smaller shift than those found above for direction, split-off band and thickness.

Of the effects computed here, a thickness of 10 nm changes the result most: in the hard-wall model it moves the failure point from 0.31 to about \(0.18\ \text{nm}^{-1}\). By \(p=k^2/(2\pi)\), the corresponding density is \(0.5\times10^{12}\ \text{cm}^{-2}\), again for a circular contour. Direction, split-off band and thickness were each varied alone; each lowers the failure point, and their joint effect was not computed. No single working limit is therefore offered for a real layer. In the 10 nm hard-wall model \(m_0/m\) is 7.55 instead of 9 already at \(k=0\), so the bulk light mass misses the 10 percent criterion from the start, and the coupled bands should be diagonalized at every \(k\). Finite barriers make this worse, as noted above. The numerical output below lists the main values used, but not those for finite barriers, for the conduction band, for the 50 nm layer, for other Luttinger parameters, or for the curvature minimum with the split-off band.

## Computed results

```
INPUTS (rough, rounded)
splitting D = 60 meV
gamma1, gamma2, gamma3 = 7, 2, 3
b = -1.8 eV, C12/C11 = 0.46
spin-orbit splitting = 0.34 eV, gap = 1.2 eV
A = hbar^2/(2 m0) = 0.03810 eV nm^2
in-plane strain = -0.87 percent
FOUR-BAND MODEL, [100], kz = 0
uncoupled crossing kc = 0.6275 1/nm
gap at kc with coupling = 103.9 meV
band-edge m0/m = 9.00, m = 0.1111 m0
perturbative failure kc/sqrt(3) = 0.3623 1/nm
k where m0/m is down 10 percent = 0.2229 1/nm
k where half the advantage is lost = 0.2333 1/nm
k where m = m0/gamma1 = 0.3137 1/nm
ratio of that k to kc = 0.5000
mass there = 0.1429 m0
mass at kc = 0.2828 m0
mass at large k = 0.3333 m0
light-hole share at kc/2 = 6.7 percent
light-hole share at kc = 50.0 percent
hole energy at kc/2 = 30.3 meV
  light-mass parabola = 33.8 meV
hole energy at kc = 83.0 meV
  light-mass parabola = 135.0 meV
lowest curvature m0/m = -1.00 at k = 0.444 1/nm
hole density filled to kc/2 = 1.57 x 1e12 cm^-2
NEGLECTED EFFECTS
[110] k where m = m0/gamma1 = 0.2254 1/nm
six-band splitting, same strain = 54.3 meV
six-band k where m = m0/gamma1 = 0.2607 1/nm
hard-wall layer 10 nm: splitting = 90.1 meV
  band-edge m0/m = 7.55
  k where m = m0/gamma1 = 0.1793 1/nm
hard-wall layer 20 nm: splitting = 67.5 meV
  band-edge m0/m = 8.19
  k where m = m0/gamma1 = 0.2218 1/nm
thermal energy at 300 K = 25.9 meV
upper-band holes beyond kc/2, 300 K = 43 percent
holes in lower band, 300 K = 9.1 percent
hole energy at kc/2 over gap = 2.5 percent
```
